**Wigner-Seitz versus minimal-distance lattice vectors under relabelling of a Wannier function**

With $H_{mn}(\mathbf R)=\langle m0|H|n\mathbf R\rangle$, a k mesh fixes one sum $\bar H(c)$ per class $c$ of lattice vectors modulo supercell vectors $\mathbf T$; the WS rule places it on the shortest $\mathbf R$, the MD rule on the shortest hop $\mathbf R+\boldsymbol\tau_n-\boldsymbol\tau_m$ between centres $\boldsymbol\tau$, with ties weighted equally. Under $|n\mathbf R\rangle\to|n,\mathbf R+\mathbf L_n\rangle$ the MD matrix becomes $U^\dagger HU$ with $U_{nn}=e^{-i\mathbf q\cdot\mathbf L_n}$, while WS bands change for generic data unless $\mathbf L$ is a supercell vector. The program asserts this for every class of $\mathbf L$ on random real three-orbital models on three lattices, together with hermiticity, exactness at a mesh point, the two-stage form of MD, the image search against brute force, a closed-form Rice-Mele case and a short-range exception. For a plane-wave honeycomb potential ($a=10$ bohr, $V_0=0.3$ Ha) with Löwdin-projected functions it asserts the centres, the aliasing sum, the error bounds, threefold symmetry of the MD bands and a class formula for the WS gap at K. On a $4\times4$ mesh the WS gap at the Dirac point is 26.8 meV in the compact labelling and 956 meV after moving B by $\mathbf a_1$, while the MD gap and MD change stay at rounding level. On finer meshes the defect decays, and WS in the compact labelling has a sampled error slightly below that of MD. A centre displaced by $10^{-3}$ bohr opens an MD gap unless the tie tolerance is widened.

## Program and output

```python
# Wannier interpolation: Wigner-Seitz (WS) versus minimal-distance (MD) lattice vectors.
# H_mn(R)=<m0|H|nR>, H(q)=sum_R exp(iqR)H(R). A k mesh fixes Hbar(c)=sum_T H(R+T) per
# class c=[R] modulo supercell vectors T. WS represents c by the R+T of least |R+T|, MD by
# those of least |R+T+tau_n-tau_m| (tau = Wannier centres); ties share the weight equally.
# Result under test: relabelling w'_{nR}=w_{n,R+L_n} gives H'(q)=U^+ H(q) U with
# U=diag(exp(-iqL_n)) for MD always; WS bands change for generic data unless L is some T.
# Hartree atomic units; q and R are in fractional (reciprocal / lattice) coordinates.
import itertools
from functools import lru_cache
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

MEV = 1e3 * physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
eig = np.linalg.eigvalsh

def nearest_images(x, S, tol=1e-6):
    """All integer t for which |x + t S| is minimal within tol (complete search)."""
    Si = np.linalg.inv(S); f = x @ Si
    w = (np.linalg.norm(x - np.round(f) @ S) + tol) * np.linalg.norm(Si, axis=0) + 1e-12
    t = np.array(list(itertools.product(*[
        range(int(np.ceil(-f[i] - w[i])), int(np.floor(-f[i] + w[i])) + 1) for i in (0, 1)])))
    d = np.linalg.norm(x + t @ S, axis=1)
    return t[d <= d.min() + tol]

def build(Hbar, avec, tau, scheme, tol=1e-6):
    mesh = np.array(Hbar.shape[:2]); S = mesh[:, None] * avec; out = {}
    for m, n in itertools.product(range(len(tau)), repeat=2):
        Rs, cf, dg = [], [], []
        for c in itertools.product(range(mesh[0]), range(mesh[1])):
            c = np.array(c)
            first = [c] if scheme != 'two' else c + nearest_images(c @ avec, S, tol) * mesh
            for R in first:
                x = R @ avec + (0 if scheme == 'ws' else tau[n] - tau[m])
                t = nearest_images(x, S, tol)
                for ti in t:
                    Rs.append(R + ti * mesh); dg.append(len(t))
                    cf.append(Hbar[c[0], c[1], m, n] / len(t) / len(first))
        out[m, n] = (np.array(Rs), np.array(cf), np.array(dg))
    return out

def evaluate(model, q):
    nw = int(round(np.sqrt(len(model)))); H = np.zeros((nw, nw), complex)
    for (m, n), (R, cf, _) in model.items():
        H[m, n] = np.exp(2j * np.pi * R @ np.asarray(q, float)) @ cf
    return H

def band_diff(a, b, qs):
    return max(abs(eig(evaluate(a, q)) - eig(evaluate(b, q))).max() for q in qs)

def tb_H(hop, q):
    R = np.array(list(hop)); M = np.array(list(hop.values()))
    return np.einsum('r,rmn->mn', np.exp(2j * np.pi * R @ np.asarray(q, float)), M)

def tb_hbar(hop, mesh):
    Hk = np.array([[tb_H(hop, (i / mesh[0], j / mesh[1])) for j in range(mesh[1])]
                   for i in range(mesh[0])])
    return np.fft.fft2(Hk, axes=(0, 1)) / (mesh[0] * mesh[1])

def tb_relabel(hop, Ls):
    new = {}
    for R, M in hop.items():
        for m, n in itertools.product(range(len(Ls)), repeat=2):
            key = tuple(int(v) for v in np.array(R) - Ls[n] + Ls[m])
            new.setdefault(key, np.zeros(M.shape))[m, n] = M[m, n]
    return new

# image search against brute force in a skew supercell
skew = np.array([[1.0, 0.0], [2.3, 0.9]]); S = np.array([3, 2])[:, None] * skew
allt = np.array(list(itertools.product(range(-12, 13), repeat=2))); miss = 0
for _ in range(300):
    f = rng.uniform(-3, 3, 2); x = f @ S
    d = np.linalg.norm(x + allt @ S, axis=1)
    assert set(map(tuple, nearest_images(x, S))) == set(map(tuple, allt[d <= d.min() + 1e-6]))
    miss += np.linalg.norm(x - np.round(f) @ S) > d.min() + 1e-6
assert miss > 0
print(f"skew cell (1,0),(2.3,0.9) bohr, 3x2: rounding alone misses the minimum in {miss}/300")

# random real three-orbital models, every class of L
hexa = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
cases = [('skew', skew, (3, 3), rng.uniform(0, 1, (3, 2))),
         ('square', np.eye(2), (4, 2), np.array([[0, 0], [.5, 0], [.5, .5]])),
         ('hexagonal', hexa, (4, 3), np.array([[0, 0], [1, 1], [2, 2]]) / 3)]
qs = rng.uniform(0, 1, (8, 2))
for name, av, mesh, fr in cases:
    raw = {R: rng.normal(size=(3, 3)) for R in itertools.product(range(-3, 4), repeat=2)}
    hop = {R: (M + raw[-R[0], -R[1]].T) / 2 for R, M in raw.items()}
    tau = fr @ av; Hb = tb_hbar(hop, mesh)
    ws, md, two = (build(Hb, av, tau, s) for s in ('ws', 'md', 'two'))
    km = (1 / mesh[0], 1 / mesh[1])
    for mod in (ws, md):
        assert abs(evaluate(mod, km) - tb_H(hop, km)).max() < 1e-11
        assert all(abs(evaluate(mod, q) - evaluate(mod, q).conj().T).max() < 1e-11 for q in qs)
    assert all(abs(evaluate(md, q) - evaluate(two, q)).max() < 1e-11 for q in qs)
    for c in itertools.product(range(mesh[0]), range(mesh[1])):   # mean |mu_c|^2 = 1/n(c)
        Rc = np.array(c) + nearest_images(np.array(c) @ av, np.array(mesh)[:, None] * av) * mesh
        g = np.array(list(itertools.product(range(23), repeat=2))) / 23
        assert abs((abs(np.exp(2j * np.pi * g @ Rc.T).mean(1))**2).mean() - 1 / len(Rc)) < 1e-12
    small, worst = np.inf, 0.0
    shifts = list(itertools.product(range(mesh[0]), range(mesh[1]))) + \
        [(mesh[0], -mesh[1]), (7 * mesh[0] + 1, -5 * mesh[1])]
    for L in shifts:
        Ls = np.array([[0, 0], L, [0, 0]]); Hp = tb_hbar(tb_relabel(hop, Ls), mesh)
        wp, mp = (build(Hp, av, tau + Ls @ av, s) for s in ('ws', 'md'))
        for q in qs:
            U = np.diag(np.exp(-2j * np.pi * Ls @ q))
            worst = max(worst, abs(evaluate(mp, q) - U.conj().T @ evaluate(md, q) @ U).max())
        assert band_diff(ws, wp, [km]) < 1e-10
        dw = band_diff(ws, wp, qs)
        if L[0] % mesh[0] == 0 and L[1] % mesh[1] == 0:
            assert dw < 1e-10
        else:
            assert dw > 1e-3; small = min(small, dw)
    assert worst < 1e-10
    print(f"random {name} {mesh}: MD covariance defect {worst:.1e} Ha, least WS change {small:.3f} Ha")

# Rice-Mele chain on two k points
t1, t2, De, ac = -0.10, -0.05, 0.02, 4.0
av = np.diag([ac, 10 * ac]); tau = np.array([[0, 0], [ac / 2, 0]]); Ls = np.array([[0, 0], [-1, 0]])
hop = {(0, 0): np.array([[De, t1], [t1, -De]]), (-1, 0): np.array([[0, t2], [0, 0]]),
       (1, 0): np.array([[0, 0], [t2, 0]])}
q = (0.25, 0); hp = tb_relabel(hop, Ls)
up = [eig(evaluate(build(tb_hbar(h, (2, 1)), av, tc, s), q))[1]
      for s in ('ws', 'md') for h, tc in ((hop, tau), (hp, tau + Ls @ av))]
true = eig(tb_H(hop, q))[1]
assert np.allclose(up, [np.hypot(De, t1), np.hypot(De, t2), true, true], atol=1e-12)
assert abs(true - np.sqrt(De**2 + t1**2 + t2**2)) < 1e-12
print(f"chain: t1={t1} t2={t2} Delta={De} Ha, a={ac} bohr, N=2, qa=pi/2, upper band:")
print(f"  true {true:.6f}  WS {up[0]:.6f}  WS' {up[1]:.6f}  MD {up[2]:.6f}  MD' {up[3]:.6f} Ha")

# short-range exception: nearest-neighbour honeycomb, B moved by a1
e01 = np.array([[0, -0.1], [0, 0]]); Ls = np.array([[0, 0], [1, 0]]); z2 = np.zeros((2, 2))
hop = {(0, 0): e01 + e01.T, (-1, 0): e01, (0, -1): e01, (1, 0): e01.T, (0, 1): e01.T}
sr = [band_diff(build(tb_hbar(hop, (N, N)), hexa, z2, 'ws'),
                build(tb_hbar(tb_relabel(hop, Ls), (N, N)), hexa, z2, 'ws'), qs) for N in (4, 6)]
assert sr[0] > 1e-3 and sr[1] < 1e-12
print(f"NN honeycomb t=-0.1 Ha, L=(1,0): WS change 4x4 {sr[0]:.4f} Ha, 6x6 {sr[1]:.1e} Ha")

# continuum honeycomb potential V0*sum_j cos(G_j r), two lowest bands
a, V0, sig, cut = 10.0, 0.3, 2.0, 5
avec = a * hexa; bvec = 2 * np.pi * np.linalg.inv(avec).T
sites = np.array([[1, 1], [2, 2]]) / 3 @ avec
gg = np.array(list(itertools.product(range(-8, 9), repeat=2)))

@lru_cache(maxsize=None)
def solve(i0, j0, N, c=cut):
    idx = np.array([i0, j0]) + N * gg
    keep = idx[:, 0]**2 + idx[:, 1]**2 - idx[:, 0] * idx[:, 1] <= (c * N)**2
    idx, g = idx[keep], gg[keep]; Q = idx @ bvec / N
    d1, d2 = g[:, None, 0] - g[None, :, 0], g[:, None, 1] - g[None, :, 1]
    H = np.diag((Q**2).sum(1) / 2) + V0 / 2 * (d1**2 + d2**2 - d1 * d2 == 1)
    E, C = eigh(H, subset_by_index=[0, 2])
    return E, C, Q, idx

def project(i0, j0, N, L):
    E, C, Q, idx = solve(i0, j0, N)
    trial = sites + np.array([[0, 0], L]) @ avec
    phi = np.exp(-sig**2 * (Q**2).sum(1) / 2)[:, None] * np.exp(-1j * Q @ trial.T)
    u, s, vh = np.linalg.svd(C[:, :2].T @ phi); U = u @ vh
    return U.conj().T @ np.diag(E[:2]) @ U, C[:, :2] @ U, idx, s[1] / s[0]

@lru_cache(maxsize=None)
def wannier(N, L):
    off = int(2 * cut * N / np.sqrt(3)) + 3
    W = np.zeros((2, 2 * off + 1, 2 * off + 1), complex); Hk = np.zeros((N, N, 2, 2), complex)
    for i, j in itertools.product(range(N), repeat=2):
        Hk[i, j], cw, idx, _ = project(i, j, N, L)
        W[:, idx[:, 0] + off, idx[:, 1] + off] = cw.T
    bs = np.array([[1, 0], [0, 1], [-1, -1]])
    ph = np.array([-np.angle((np.roll(W, tuple(b), (1, 2)).conj() * W).sum((1, 2))) for b in bs])
    ph[2] += 2 * np.pi * np.round(-ph.sum(0) / (2 * np.pi))
    bc = bs @ bvec / N
    return np.fft.fft2(Hk, axes=(0, 1)) / N**2, ph.T @ bc * 2 / (3 * bc[0] @ bc[0])

@lru_cache(maxsize=None)
def model(N, L, scheme):
    Hb, tc = wannier(N, L)
    return build(Hb, avec, tc, scheme)

gap = lambda mod: float(np.diff(eig(evaluate(mod, (2 / 3, 1 / 3))))[0])
qi = [tuple(int(v) for v in r) for r in rng.integers(1, 97, (40, 2))]; qs = np.array(qi) / 97
Eref = [solve(i, j, 97)[0][:2] for i, j in qi]
err = lambda mod: max(abs(eig(evaluate(mod, q)) - e).max() for q, e in zip(qs, Eref))
EK, EG = solve(2, 1, 3)[0], solve(0, 0, 1)[0]
conv = abs(EK - solve(2, 1, 3, 6)[0]).max()
assert conv < 1e-7 and EK[1] - EK[0] < 1e-11
m24 = list(itertools.product(range(24), repeat=2))
g23 = min(np.diff(solve(i, j, 24)[0])[1] for i, j in m24)
svr = min(project(i, j, 24, (0, 0))[3] for i, j in m24)
assert g23 > 0.02 and svr > 0.05
print(f"honeycomb: a={a} bohr, V0={V0} Ha, sigma={sig} bohr, |G|={np.linalg.norm(bvec[0]):.5f} 1/bohr")
print(f"plane waves at Gamma {len(solve(0, 0, 1)[2])}, cutoff 5|G| vs 6|G| at K: {conv:.1e} Ha")
print(f"E(Gamma) = {EG[0]:.6f} {EG[1]:.6f} {EG[2]:.6f} Ha; E(K) = {EK[0]:.6f} {EK[1]:.6f} Ha")
print(f"least direct (equal-k) gap band 2-3 {g23:.5f} Ha; least singular-value ratio of projection {svr:.3f}")
Hb4, tau4 = wannier(4, (0, 0)); dense = model(24, (0, 0), 'md')
assert abs(tau4 - sites).max() < 1e-8 and abs(Hb4.imag).max() < 1e-10
print(f"centres 4x4: A ({tau4[0,0]:.5f},{tau4[0,1]:.5f}) B ({tau4[1,0]:.5f},{tau4[1,1]:.5f}) bohr")
resid = max(abs(evaluate(dense, q) - project(i, j, 97, (0, 0))[0]).max() for q, (i, j) in zip(qs, qi))
assert resid < 1e-4
print(f"24x24 MD interpolant vs direct H^W(q): {resid:.1e} Ha")
for (m, n), (R, cf, _) in dense.items():
    fold = np.zeros((4, 4), complex); np.add.at(fold, (R[:, 0] % 4, R[:, 1] % 4), cf)
    assert abs(fold - Hb4[:, :, m, n]).max() < 1e-11
hAB = {tuple(r): c.real for r, c in zip(*dense[0, 1][:2])}
for R in [(0, 0), (-1, -1), (-2, 0), (2, -1), (1, 1)]:
    dist = np.linalg.norm(np.array(R) @ avec + sites[1] - sites[0])
    print(f"  R={R}: d={dist:.3f} bohr, H_AB={hAB[R]:.4e}, Hbar_AB(4x4)={Hb4[R[0]%4,R[1]%4,0,1].real:.4e} Ha")
ws0, md0 = model(4, (0, 0), 'ws'), model(4, (0, 0), 'md')
print(f"4x4 vectors for AB: WS {len(ws0[0,1][0])}, MD {len(md0[0,1][0])}, classes 16")
hand = 2 * abs(1.5 * Hb4[2, 3, 0, 1] + Hb4[1, 1, 0, 1])
assert abs(gap(ws0) - hand) < 1e-10 and hand > 1e-7
print(f"WS gap at K, 4x4, L=0: {gap(ws0):.4e} Ha = {gap(ws0)*MEV:.3f} meV; class formula {hand:.4e} Ha")
print("4x4, B moved by L; gap at K, max error, max change on 40 q points (Ha):")
for L in [(0, 0), (-1, 0), (1, 0), (1, 1), (2, 0), (4, 0)]:
    fr = (wannier(4, L)[1][1] - tau4[1] - np.array(L) @ avec) @ np.linalg.inv(4 * avec)
    assert abs(fr - np.round(fr)).max() < 1e-9
    w, d = model(4, L, 'ws'), model(4, L, 'md')
    cw, cd = band_diff(w, ws0, qs), band_diff(d, md0, qs)
    assert cd < 1e-10 and gap(d) < 1e-10
    assert cw < 1e-10 if L in [(0, 0), (4, 0)] else cw > 1e-6
    print(f"  L={L}: WS {gap(w):.3e} {err(w):.3e} {cw:.1e} | MD {gap(d):.1e} {err(d):.3e} {cd:.1e}")
g10 = gap(model(4, (1, 0), 'ws'))
print(f"WS gap at K, 4x4, L=(1,0): {g10*MEV:.2f} meV; MD max error {err(md0)*MEV:.2f} meV")
rot = lambda q: (-q[1], q[0] - q[1])
c3 = lambda x, y: max(abs(eig(evaluate(x, rot(q))) - eig(evaluate(y, q))).max() for q in qs)
assert c3(md0, md0) < 1e-10 and c3(ws0, ws0) > 1e-6 and c3(model(4, (-1, 0), 'ws'), ws0) < 1e-10
print(f"C3 defect 4x4: WS {c3(ws0, ws0):.3e} Ha, MD {c3(md0, md0):.1e} Ha")
noisy = tau4 + np.array([[0, 0], [8e-4, 6e-4]])
gt, gl = gap(build(Hb4, avec, noisy, 'md')), gap(build(Hb4, avec, noisy, 'md', 1e-2))
assert gt > 1e-7 and gl < 1e-10
print(f"B centre off by 1e-3 bohr: MD gap {gt:.3e} Ha (tol 1e-6 bohr), {gl:.1e} Ha (tol 1e-2 bohr)")

def bound(mod, L):
    B = np.zeros((2, 2))
    for (m, n), (R, cf, _) in dense.items():
        uniq = {tuple(r) for r, g in zip(mod[m, n][0], mod[m, n][2]) if g == 1}
        B[m, n] = 2 * sum(abs(c) for r, c in zip(R - (n - m) * np.array(L), cf) if tuple(r) not in uniq)
    return B

print("N: error/bound for MD, WS L=0, WS L=(1,0); WS change; WS gap L=(1,0) (Ha)")
hist = []
for N in (4, 6, 8, 12):
    row = []
    for L, s in [((0, 0), 'md'), ((0, 0), 'ws'), ((1, 0), 'ws')]:
        mod = model(N, L, s); B = bound(mod, L)
        for q, (i, j) in zip(qs, qi):
            assert (abs(evaluate(mod, q) - project(i, j, 97, L)[0]) <= B + resid + 1e-12).all()
        row.append((err(mod), np.linalg.norm(B)))
        assert row[-1][0] <= row[-1][1] + 2 * resid
    R, _, dg = model(N, (0, 0), 'md')[0, 1]; uniq = {tuple(r) for r in R[dg == 1]}
    near = gg[np.linalg.norm(gg @ avec + sites[1] - sites[0], axis=1) < N * a / 2 - 1e-6]
    assert all(tuple(r) in uniq for r in near)
    ch = band_diff(model(N, (0, 0), 'ws'), model(N, (1, 0), 'ws'), qs)
    assert ch <= row[1][1] + row[2][1] + 4 * resid
    hist.append((row[0][0], ch))
    print(f"  {N}: " + " ".join(f"{e:.1e}/{b:.1e}" for e, b in row)
          + f"; {ch:.1e}; {gap(model(N, (1, 0), 'ws')):.1e}")
assert hist[-1][0] < hist[0][0] / 10 and hist[-1][1] < hist[0][1] / 10
print("success")
```

It prints:

```
skew cell (1,0),(2.3,0.9) bohr, 3x2: rounding alone misses the minimum in 125/300
random skew (3, 3): MD covariance defect 1.5e-13 Ha, least WS change 4.580 Ha
random square (4, 2): MD covariance defect 2.2e-13 Ha, least WS change 4.055 Ha
random hexagonal (4, 3): MD covariance defect 2.9e-13 Ha, least WS change 3.243 Ha
chain: t1=-0.1 t2=-0.05 Delta=0.02 Ha, a=4.0 bohr, N=2, qa=pi/2, upper band:
  true 0.113578  WS 0.101980  WS' 0.053852  MD 0.113578  MD' 0.113578 Ha
NN honeycomb t=-0.1 Ha, L=(1,0): WS change 4x4 0.0946 Ha, 6x6 1.4e-16 Ha
honeycomb: a=10.0 bohr, V0=0.3 Ha, sigma=2.0 bohr, |G|=0.72552 1/bohr
plane waves at Gamma 91, cutoff 5|G| vs 6|G| at K: 7.9e-11 Ha
E(Gamma) = -0.201851 -0.057682 0.065450 Ha; E(K) = -0.153057 -0.153057 Ha
least direct (equal-k) gap band 2-3 0.12313 Ha; least singular-value ratio of projection 0.680
centres 4x4: A (5.00000,2.88675) B (10.00000,5.77350) bohr
24x24 MD interpolant vs direct H^W(q): 5.4e-11 Ha
  R=(0, 0): d=5.774 bohr, H_AB=-2.1738e-02, Hbar_AB(4x4)=-2.1753e-02 Ha
  R=(-1, -1): d=11.547 bohr, H_AB=-9.5800e-04, Hbar_AB(4x4)=-9.8481e-04 Ha
  R=(-2, 0): d=15.275 bohr, H_AB=-4.6288e-04, Hbar_AB(4x4)=-5.1320e-04 Ha
  R=(2, -1): d=20.817 bohr, H_AB=-9.0180e-05, Hbar_AB(4x4)=-1.9930e-04 Ha
  R=(1, 1): d=23.094 bohr, H_AB=-6.3896e-05, Hbar_AB(4x4)=-1.9394e-04 Ha
4x4 vectors for AB: WS 19, MD 21, classes 16
WS gap at K, 4x4, L=0: 9.8577e-04 Ha = 26.824 meV; class formula 9.8577e-04 Ha
4x4, B moved by L; gap at K, max error, max change on 40 q points (Ha):
  L=(0, 0): WS 9.858e-04 8.939e-04 0.0e+00 | MD 1.9e-16 7.022e-04 0.0e+00
  L=(-1, 0): WS 9.858e-04 9.934e-04 8.0e-04 | MD 2.5e-16 7.022e-04 2.5e-16
  L=(1, 0): WS 3.514e-02 2.139e-02 2.1e-02 | MD 2.2e-16 7.022e-04 1.9e-16
  L=(1, 1): WS 1.261e-01 5.332e-02 5.3e-02 | MD 2.8e-16 7.022e-04 2.8e-16
  L=(2, 0): WS 3.514e-02 2.216e-02 2.2e-02 | MD 1.4e-16 7.022e-04 2.2e-16
  L=(4, 0): WS 9.858e-04 8.939e-04 2.2e-16 | MD 2.2e-16 7.022e-04 1.9e-16
WS gap at K, 4x4, L=(1,0): 956.18 meV; MD max error 19.11 meV
C3 defect 4x4: WS 7.339e-04 Ha, MD 1.7e-15 Ha
B centre off by 1e-3 bohr: MD gap 1.044e-03 Ha (tol 1e-6 bohr), 1.9e-16 Ha (tol 1e-2 bohr)
N: error/bound for MD, WS L=0, WS L=(1,0); WS change; WS gap L=(1,0) (Ha)
  4: 7.0e-04/5.0e-03 8.9e-04/6.5e-03 2.1e-02/7.2e-02; 2.1e-02; 3.5e-02
  6: 1.0e-04/8.3e-04 8.2e-05/9.4e-04 7.8e-04/3.1e-03; 7.0e-04; 1.3e-15
  8: 1.7e-05/1.6e-04 1.6e-05/1.9e-04 9.5e-05/4.6e-04; 9.1e-05; 7.4e-05
  12: 7.3e-07/7.5e-06 6.8e-07/8.2e-06 1.9e-06/1.7e-05; 1.8e-06; 1.3e-15
success
```
